# Matching two resonant levels for perfect transmission at zero energy

**Question**

I have two levels in series between two contacts. Both levels sit at energy zero. A coupling $t$ joins them, level 1 touches the left contact and level 2 touches the right contact. The contacts are identical and I use the wide-band form, so each level gets a self-energy $-i\Gamma/2$.

I want the coupling that makes the transmission at $E=0$ equal to one. I expected the transmission to rise with $t$ and saturate, since a stronger link should carry electrons across more easily. When I evaluate it numerically it rises, then falls again. I also thought a coupled pair had its resonances at $E=\pm t$, so I don't see why $E=0$ should ever transmit perfectly.

Which $t$ is right, why is there an optimum at all, and would the condition mean anything in a real layered semiconductor device?

**Answer**

Both of your observations are sound, and they fit together once the contacts are treated as part of the problem. I assume coherent electrons that do not interact with each other, and separate contacts for the two levels. One contact shared by both levels would add an off-diagonal self-energy and be a different problem.

**Where the self-energy and the transmission come from**

Take each contact to be a semi-infinite chain with hopping $-J$, so that $E=-2J\cos k$, and let its end site couple to the nearby level with strength $v$. In the left chain, on sites $n\le 0$, an incoming wave of unit amplitude is partly reflected:

$$\psi_n=e^{ikn}+r\,e^{-ikn}.$$

The equation at the end site is $E\psi_0=-J\psi_{-1}+va_1$, where $a_1$ is the amplitude on level 1. The same wave continued to $n=1$ would obey $E\psi_0=-J\psi_{-1}-J\psi_1$. Subtracting the two gives

$$va_1=-J\left(e^{ik}+r\,e^{-ik}\right)\quad\Rightarrow\quad r=-e^{2ik}-\frac{v}{J}e^{ik}a_1 .$$

At the band centre $k=\pi/2$ and $e^{ik}=i$. The wide-band approximation keeps this value at all energies of interest, which requires $\Gamma$ and those energies to be much smaller than $J$. Then

$$r=1-\frac{iv}{J}a_1,\qquad \psi_0=1+r=2-\frac{iv}{J}a_1 .$$

Let $x$ be the electron energy minus the common level energy. Level 1 obeys $xa_1=v\psi_0+ta_2$. Inserting $\psi_0$ and moving the $a_1$ term to the left gives

$$\left(x+\frac{iv^2}{J}\right)a_1-ta_2=2v .$$

The contact has become a self-energy $-iv^2/J$. Comparing it with your $-i\Gamma/2$ fixes $\Gamma=2v^2/J$. This is the full width that one contact gives to one level.

In the right chain there is just an outgoing wave, with amplitude $\tau$ on its first site. The same subtraction gives $va_2=-J\tau e^{-ik}=iJ\tau$, so $\tau=-iva_2/J$. Level 2 obeys $xa_2=t^*a_1+v\tau$. With $z=x+i\Gamma/2$, the two level equations are

$$za_1-ta_2=2v,\qquad za_2-t^*a_1=0 .$$

The second gives $a_2=t^*a_1/z$. Substitution in the first gives

$$a_1=\frac{2vz}{z^2-|t|^2},\qquad a_2=\frac{2vt^*}{z^2-|t|^2}.$$

The factor $t^*/(z^2-|t|^2)$ is the off-diagonal Green function $G_{21}$. The two chains are alike, so incoming and outgoing waves have the same speed and the transmission is $|\tau|^2$:

$$T=\frac{v^2}{J^2}|a_2|^2=\frac{4v^4}{J^2}|G_{21}|^2=\Gamma^2|G_{21}|^2=\frac{\Gamma^2|t|^2}{\left|z^2-|t|^2\right|^2}.$$

**The coupling at zero energy**

At $x=0$, $z^2=-\Gamma^2/4$. The minus sign matters: the two terms in the denominator add in magnitude,

$$T(0)=\frac{\Gamma^2|t|^2}{\left(|t|^2+\Gamma^2/4\right)^2}.$$

Subtract this from one. The numerator becomes

$$\left(|t|^2+\frac{\Gamma^2}{4}\right)^2-\Gamma^2|t|^2=\left(|t|^2-\frac{\Gamma^2}{4}\right)^2,$$

because the cross term changes from $+\Gamma^2|t|^2/2$ to $-\Gamma^2|t|^2/2$. Therefore

$$1-T(0)=\left(\frac{|t|^2-\Gamma^2/4}{|t|^2+\Gamma^2/4}\right)^2 .$$

The right side is zero if and only if

$$\boxed{|t|=\frac{\Gamma}{2}}$$

The phase of $t$ drops out. If you write the self-energy as $-i\gamma$ instead, then $\gamma=\Gamma/2$ and the same condition reads $|t|=\gamma$.

With $s=2|t|/\Gamma$ the formula becomes $T(0)=[2s/(1+s^2)]^2$, which is unchanged when $s$ is replaced by $1/s$. Half the optimal coupling and twice the optimal coupling both give $T(0)=(1/1.25)^2=0.64$. That is the rise and fall you saw.

**Why a stronger link can transmit less**

Put $a_1$ at $x=0$ into the reflection amplitude. Since $z=i\Gamma/2$ and $z^2-|t|^2=-(|t|^2+\Gamma^2/4)$,

$$a_1=-\frac{iv\Gamma}{|t|^2+\Gamma^2/4},\qquad r=1-\frac{\Gamma v^2/J}{|t|^2+\Gamma^2/4}=\frac{|t|^2-\Gamma^2/4}{|t|^2+\Gamma^2/4},$$

where $v^2/J=\Gamma/2$ was used. The reflected wave has two parts: the 1 from the end of the chain, and a wave that level 1 sends back. For small $t$, level 1 fills strongly and the second part dominates, so $r\to-1$. For large $t$, level 1 hardly fills and the first part dominates, so $r\to+1$. In between they cancel.

The same balance can be read as a matching of widths. Eliminating $a_2$ at $x=0$ leaves

$$\left(\frac{i\Gamma}{2}-\frac{|t|^2}{i\Gamma/2}\right)a_1=\frac{i}{2}\left(\Gamma+\frac{4|t|^2}{\Gamma}\right)a_1=2v .$$

Level 1 has width $\Gamma$ towards the left contact and width $4|t|^2/\Gamma$ onward through level 2. Reflection vanishes when the two are equal, which again gives $|t|=\Gamma/2$.

Unequal contacts follow from the same equations. With widths $\Gamma_L$ and $\Gamma_R$, the prefactor $\Gamma^2$ becomes $\Gamma_L\Gamma_R$, and at $x=0$ the product of the two diagonal terms is $-\Gamma_L\Gamma_R/4$. Every $\Gamma^2$ in $T(0)$ is thus replaced by $\Gamma_L\Gamma_R$, and the optimum is $|t|=\sqrt{\Gamma_L\Gamma_R}/2$, still with $T(0)=1$.

**What happened to the resonances at $\pm t$**

For $x\neq0$,

$$\left|z^2-|t|^2\right|^2=\left(x^2-\frac{\Gamma^2}{4}-|t|^2\right)^2+x^2\Gamma^2 .$$

Define $u=|t|^2-x^2-\Gamma^2/4$. The bracket is then $-(u+\Gamma^2/2)$, and $x^2=|t|^2-\Gamma^2/4-u$. Hence the right side is

$$u^2+\Gamma^2u+\frac{\Gamma^4}{4}+\Gamma^2|t|^2-\frac{\Gamma^4}{4}-\Gamma^2u=u^2+\Gamma^2|t|^2,$$

and

$$T(x)=\frac{\Gamma^2|t|^2}{\Gamma^2|t|^2+\left(|t|^2-x^2-\Gamma^2/4\right)^2}.$$

Perfect transmission at a general energy needs $|t|^2=x^2+\Gamma^2/4$. There are three cases:

- For $|t|>\Gamma/2$, two unit peaks stand at $x=\pm\sqrt{|t|^2-\Gamma^2/4}$. They approach your $\pm t$ when $|t|\gg\Gamma$. At $|t|=\Gamma$ they are at $\pm0.866\,\Gamma$.
- For $|t|=\Gamma/2$, the peaks have merged at $x=0$.
- For $|t|<\Gamma/2$, the last bracket cannot vanish. Its magnitude is least at $x=0$, where there is one peak lower than 1.

At the merging point the last bracket is $-x^2$ and $\Gamma^2|t|^2=\Gamma^4/4$, so

$$T(x)=\frac{1}{1+4x^4/\Gamma^4}.$$

The top is flat, since the first correction is of fourth order. Half transmission occurs at $x=\pm\Gamma/\sqrt2$, so the full width at half height is $\sqrt2\,\Gamma$.

**A layered device**

Consider a GaAs/AlGaAs triple barrier used as an energy filter before the collector of a hot-electron transistor. Two GaAs wells play the role of the levels, and the central barrier sets $t$. I take rough typical values: wells 6.0 nm wide, outer barriers 2.0 nm wide, barrier height 0.25 eV, and effective masses of 0.067 and 0.092 electron masses in well and barrier. The contacts are GaAs and there is no bias.

The one-dimensional effective-mass equation can be solved layer by layer, with $\psi$ and $\psi'/m$ continuous at each interface. This supplies the two model parameters from two simpler structures.

First, $\Gamma$. One well between two 2.0 nm barriers is one level with two contacts. Its self-energy is $-i\Gamma$, so $T=\Gamma^2/(x^2+\Gamma^2)$, which has full width $2\Gamma$. The computed width is 8.88 meV, so $\Gamma=8.88/2=4.44$ meV.

Second, $t$. If the outer barriers are made infinitely thick, the two wells form a closed pair with energies split by $2|t|$. The matching condition requires

$$|t|=\frac{4.44\ \text{meV}}{2}=2.22\ \text{meV}=8.16\times10^{-5}\ \text{hartree}.$$

Solving numerically for the central barrier that gives this splitting yields a width of 4.10 nm.

The complete open triple barrier can now be solved without the two-level model. Its transmission reaches 1.00 at the centre of the resonance, 60.3 meV above the band edge. Its full width is 6.26 meV, against the predicted $\sqrt2\times4.44=6.28$ meV.

A peak of 1 would not by itself single out this barrier, because a symmetric device with larger $t$ also has unit peaks. The value at the centre and the width carry the information, as does a thicker barrier. With 1.5 nm added to the central barrier and all else fixed, the coupling falls to 0.81 meV. The two-level formula then predicts a peak of 0.412, and the full layered calculation gives 0.409.

**What a real filter would do to this number**

The estimates below change one thing at a time. They should not be multiplied together.

*Layer thickness.* A central barrier half a monolayer too thick (0.14 nm) still gives $T=0.99$, because $1-T(0)$ is quadratic in the coupling error. Unequal wells are more harmful. If the levels differ by $\delta$, replace $z^2$ by $(z-\delta/2)(z+\delta/2)=z^2-\delta^2/4$. At $|t|=\Gamma/2$ the squared denominator becomes

$$\left(x^2-\frac{\delta^2}{4}-\frac{\Gamma^2}{2}\right)^2+x^2\Gamma^2=\left(x^2-\frac{\delta^2}{4}\right)^2+\frac{\Gamma^2(\Gamma^2+\delta^2)}{4}.$$

The numerator is $\Gamma^4/4$. Setting $x=0$ on the left, or $x^2=\delta^2/4$ on the right, gives

$$T_{\rm mid}=\frac{1}{\left(1+\delta^2/2\Gamma^2\right)^2},\qquad T_{\rm best}=\frac{1}{1+\delta^2/\Gamma^2}.$$

Widening one well by a monolayer, 0.283 nm, lowers its level by 3.41 meV. Then $\delta^2/\Gamma^2=0.59$. With $\Gamma$ and $t$ left unchanged, the two-level formulas give a transmission of about 0.60 midway between the levels and 0.63 at best. The full layered calculation gives a somewhat lower best value, 0.61.

*Residual bias.* For a uniform field, 5.0 mV across the 20.1 nm structure shifts the levels apart by the fraction $10.1/20.1$ of it, where 10.1 nm is the distance between well centres. This gives $\delta=2.5$ meV and $T_{\rm mid}=0.74$.

*Energy spread.* Perfect transmission belongs to one energy of motion along the layers' normal. Averaging the computed transmission over a uniform injected beam 20 meV wide gives 0.35.

*Scattering.* Let scattering add a loss width $g$ to each level. At $x=0$, $z=i(\Gamma+g)/2$, and for $|t|=\Gamma/2$ the part that stays coherent is

$$T_{\rm coh}=\frac{\Gamma^4/4}{\left[(\Gamma+g)^2/4+\Gamma^2/4\right]^2}=\frac{4}{\left[1+(1+g/\Gamma)^2\right]^2}.$$

An electron 60 meV above the band edge has enough energy to emit an optical phonon in GaAs, which costs roughly 36 meV. The resonance is the lowest level of the wells, however, so an electron without in-plane motion finds few final states there, and emission should be slower than in bulk. At low temperature a rough bulk emission time of 0.2 ps therefore serves as a pessimistic limit for this process; scattering by rough interfaces and impurities is not counted. It gives $g=\hbar/(0.2\ \text{ps})=3.29$ meV and $T_{\rm coh}=0.25$; the actual loss to phonon emission may be much smaller. At room temperature this limit does not hold: bulk emission speeds up to about 0.17 ps, and phonon absorption, which does not lack final states, adds a width of about 1.4 meV in bulk. Scattered electrons may still reach the collector, so this is not the total collected fraction.

*Charge.* The two-level formula has no electron repulsion. With cold contacts that is reasonable here, because the wells are nearly empty. For cold contacts with $10^{17}$ electrons per cm³, the Fermi energy is 11.7 meV, far below the resonance. Integrating the low-energy tail of the level's density of states, with $\Gamma$ held constant and the in-plane states included, gives about $4\times10^8$ electrons per cm² in each well. This is an overestimate, because the true $\Gamma$ shrinks towards the band edge. With $n$ this sheet density, $d=10.1$ nm and relative permittivity 12.9, the energy scale $e^2nd/\varepsilon$ is 0.06 meV, much less than $\Gamma$. This counts only electrons from the cold contacts. At room temperature the thermal tail of the contact electrons reaches the resonance and fills each well with about $2\times10^{10}$ electrons per cm², an energy scale of about 2 meV, half of $\Gamma$, so the estimate does not carry over. The flat band profile is also an idealisation at the contacts: the electron density dips next to each outer barrier, by about $6\times10^{10}$ per cm² in the flat-band structure, and this bends the bands there. The bending is the same on both sides, so it moves the resonance relative to the contact band edge without creating a level difference. The injected beam adds charge in proportion to its current, so the current must be low enough to keep that part small too. In a small quantum dot that is appreciably occupied and whose charging energy exceeds $\Gamma$, this argument is unavailable and the formula cannot be used as it stands.

*Band shape.* At fixed wave number, the departure of the GaAs band from a parabola lowers the energy by about $\alpha E^2$, with $\alpha=(1-0.067)^2/(1.52\ \text{eV})$ and $E=61.1$ meV, the level of a closed single well. That is about 2 meV. It does not settle the size or even the sign of the actual level shift, because the wave number readjusts in a well of finite depth and the barrier mass also depends on energy. Equal wells shift together, so the resonance moves without a level difference. With one simple form of energy-dependent masses, $\Gamma$ becomes about 4.7 meV, so its quoted digits belong to the parabolic model. With the same masses, the transmission at the centre of the 4.10 nm device stays above 0.999, so that barrier still nearly satisfies the matching condition.

So $|t|=\Gamma/2$ is a useful starting point for choosing the central barrier when the wells are equal, the contacts are alike and the wells are nearly empty. It does not promise unit collected current. For these numbers, energy spread matters far more than a small error in the central barrier, and scattering may do so too.
